# Slater radial integrals as one-dimensional integrals of Bessel-transformed overlap densities: test program

```python
"""Slater radial integrals from Bessel-transformed overlap densities.

Result under test (Hartree atomic units):
  r<^k / r>^(k+1) = (2(2k+1)/pi) * integral_0^inf j_k(q r1) j_k(q r2) dq
  R^k(ab,cd)      = (2(2k+1)/pi) * integral_0^inf F_ac(q) F_bd(q) dq
where F_ac(q) = integral_0^inf P_a(r) P_c(r) j_k(q r) dr, P = r * radial
function, a and c belong to electron 1, b and d to electron 2.
Hydrogenic orbitals of nuclear charge Z serve as the test functions.
"""
import math
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import spherical_jn, spherical_yn

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def panel_grid(upper, panels, order):
    """Composite Gauss-Legendre nodes and weights on (0, upper)."""
    x, w = np.polynomial.legendre.leggauss(order)
    width = upper / panels
    left = width * np.arange(panels)[:, None]
    nodes = left + 0.5 * width * (x + 1)[None, :]
    weights = np.tile(0.5 * width * w, panels)
    return nodes.ravel(), weights


def orbital(name, r, Z=1.0):
    """Normalized hydrogenic P(r), positive near the origin."""
    if name == "1s":
        return 2 * Z**1.5 * r * np.exp(-Z * r)
    if name == "2p":
        return Z**2.5 / (2 * math.sqrt(6)) * r**2 * np.exp(-Z * r / 2)
    if name == "3s":
        poly = 27 - 18 * Z * r + 2 * (Z * r)**2
        return (2 * Z**1.5 / (81 * math.sqrt(3)) * r * poly
                * np.exp(-Z * r / 3))
    raise ValueError(name)


def density(pair, r, Z=1.0):
    return orbital(pair[0], r, Z) * orbital(pair[1], r, Z)


def slater_direct(pair1, pair2, k, Z=1.0, r_max=60.0):
    """Double radial integral from the definition, split at r2 = r1."""
    r1, w1 = panel_grid(r_max, 30, 16)
    x, w = np.polynomial.legendre.leggauss(80)
    u, wu = 0.5 * (x + 1), 0.5 * w
    inside = r1[:, None] * u
    outside = r1[:, None] + (r_max - r1)[:, None] * u
    low = (density(pair2, inside, Z) * inside**k) @ wu * r1 / r1**(k + 1)
    high = ((density(pair2, outside, Z) / outside**(k + 1)) @ wu
            * (r_max - r1) * r1**k)
    return float(np.sum(w1 * density(pair1, r1, Z) * (low + high)))


# ---- kernel identity by direct quadrature over q --------------------------
q_cut = 2000.0
q_long, wq_long = panel_grid(q_cut, 2000, 12)


def kernel_quadrature(k, r1, r2):
    product = spherical_jn(k, q_long * r1) * spherical_jn(k, q_long * r2)
    return 2 * (2 * k + 1) / math.pi * np.sum(wq_long * product)


worst_kernel = 0.0
for k in range(5):
    for r1, r2 in [(0.7, 1.9), (1.0, 2.0), (1.6, 0.9)]:
        expected = min(r1, r2)**k / max(r1, r2)**(k + 1)
        error = abs(kernel_quadrature(k, r1, r2) - expected)
        worst_kernel = max(worst_kernel, error)
    # At equal radii the neglected tail falls only as 1/q_cut.
    tail_bound = 2 * (2 * k + 1) / math.pi * 1.1 / (1.3**2 * q_cut)
    assert abs(kernel_quadrature(k, 1.3, 1.3) - 1 / 1.3) < tail_bound
# Tail for unequal radii is of order 1/q_cut^2, times 2(2k+1)/pi.
assert worst_kernel < 5e-6

# ---- residue of j_k(qa) h_k(qb) at q = 0 from a circle in the q plane -----
a_rad, b_rad = 0.7, 1.9
angles = 2 * math.pi * (np.arange(128) + 0.5) / 128
circle = np.exp(1j * angles)
for k in range(5):
    hankel = (spherical_jn(k, circle * b_rad)
              + 1j * spherical_yn(k, circle * b_rad))
    residue = np.mean(spherical_jn(k, circle * a_rad) * hankel * circle)
    expected = -1j * a_rad**k / ((2 * k + 1) * b_rad**(k + 1))
    assert abs(residue - expected) < 1e-10

# ---- orbital norms, on a grid long enough for the slow 3s tail ------------
r_norm, w_norm = panel_grid(120.0, 120, 20)
for name in ("1s", "2p", "3s"):
    assert abs(np.sum(w_norm * orbital(name, r_norm)**2) - 1) < 1e-10

# ---- numerical Bessel transforms ------------------------------------------
r, wr = panel_grid(60.0, 60, 40)
q, wq = panel_grid(40.0, 40, 12)
bessel = {k: spherical_jn(k, q[:, None] * r[None, :]) for k in range(5)}

for k in range(5):
    beta = 1.5
    numeric = bessel[k] @ (wr * r**(k + 1) * np.exp(-beta * r))
    closed = math.factorial(k) * (2 * q)**k / (beta**2 + q**2)**(k + 1)
    assert np.max(np.abs(numeric - closed)) < 1e-10


def transform_1s1s(x, Z=1.0):
    return 16 * Z**4 / (4 * Z**2 + x**2)**2


def transform_1s2p(x, Z=1.0):
    beta = 1.5 * Z
    return Z**4 / math.sqrt(6) * 8 * beta * x / (beta**2 + x**2)**3


def transform_2p2p(x, Z=1.0):
    return 2 * Z**6 * x**2 / (Z**2 + x**2)**4


def transform_3s2p(x, Z=1.0):
    beta = 5 * Z / 6
    d = beta**2 + x**2
    m3 = 8 * beta * x / d**3
    m4 = -8 * x / d**3 + 48 * beta**2 * x / d**4
    m5 = -144 * beta * x / d**4 + 384 * beta**3 * x / d**5
    return (Z**4 / (243 * math.sqrt(2))
            * (27 * m3 - 18 * Z * m4 + 2 * Z**2 * m5))


s1s1, s1p2 = ("1s", "1s"), ("1s", "2p")
p2p2, s3p2 = ("2p", "2p"), ("3s", "2p")
closed_transform = {(s1s1, 0): transform_1s1s, (s1p2, 1): transform_1s2p,
                    (p2p2, 2): transform_2p2p, (s3p2, 1): transform_3s2p}
numeric_transform = {}
for (pair, k), formula in closed_transform.items():
    numeric_transform[pair, k] = bessel[k] @ (wr * density(pair, r))
    difference = numeric_transform[pair, k] - formula(q)
    assert np.max(np.abs(difference)) < 1e-10

# ---- one-dimensional formula against the double radial integral -----------
cases = [("F^0(1s,1s)", s1s1, s1s1, 0),
         ("G^1(1s,2p)", s1p2, s1p2, 1),
         ("F^2(2p,2p)", p2p2, p2p2, 2),
         ("G^1(3s,2p)", s3p2, s3p2, 1),
         ("R^1(1s3s,2p2p)", s1p2, s3p2, 1)]
value, direct = {}, {}
for label, pair1, pair2, k in cases:
    product = numeric_transform[pair1, k] * numeric_transform[pair2, k]
    value[label] = 2 * (2 * k + 1) / math.pi * np.sum(wq * product)
    direct[label] = slater_direct(pair1, pair2, k)
    # The neglected q > 40 tail is below 1e-9 hartree.
    assert abs(value[label] - direct[label]) < 2e-9
    scaled = slater_direct(pair1, pair2, k, Z=2.0)
    assert abs(scaled - 2 * direct[label]) < 1e-9

# ---- exact values from the Gamma-function integral ------------------------


def rational_integral(m, n):
    """integral_0^inf x^(2m)/(1+x^2)^n dx in Gamma functions."""
    half = sp.Rational(1, 2)
    return sp.gamma(m + half) * sp.gamma(n - m - half) / (2 * sp.gamma(n))


beta_1s2p = sp.Rational(3, 2)
exact = {
    "F^0(1s,1s)": sp.simplify(2 / sp.pi * 2 * rational_integral(0, 4)),
    "G^1(1s,2p)": sp.simplify(64 / sp.pi / beta_1s2p**7
                              * rational_integral(1, 6)),
    "F^2(2p,2p)": sp.simplify(40 / sp.pi * rational_integral(2, 8))}
for label, number in exact.items():
    assert abs(float(number) - direct[label]) < 1e-10

# ---- inequality and the accumulated off-diagonal integral -----------------
mixed = "R^1(1s3s,2p2p)"
bound = math.sqrt(direct["G^1(1s,2p)"] * direct["G^1(3s,2p)"])
assert abs(direct[mixed]) <= bound
r_density = density(s3p2, r)
assert r_density.min() < 0 < r_density.max()


def mixed_integrand(x):
    return 6 / math.pi * transform_1s2p(x) * transform_3s2p(x)


full_mixed = quad(mixed_integrand, 0, np.inf, epsabs=1e-12, epsrel=1e-11)[0]
assert abs(full_mixed - direct[mixed]) < 1e-10

# ---- printed results -------------------------------------------------------
print("Kernel check, k=1, r1=1 bohr, r2=2 bohr, q up to 2000 1/bohr:")
print(f"  q quadrature = {kernel_quadrature(1, 1.0, 2.0):.6f} 1/bohr")
print(f"  r</r>^2      = {1.0 / 2.0**2:.6f} 1/bohr")
print(f"Largest kernel error, k=0..4, unequal radii: {worst_kernel:.1e} 1/bohr")
print("Hydrogenic orbitals, Z = 1; integrals in hartree")
print("integral          q formula (q<40)  double r integral")
for label, *_ in cases:
    print(f"{label:16s}  {value[label]:.9f}       {direct[label]:.9f}")
print("Exact values (hartree) and conversion (eV):")
for label, number in exact.items():
    print(f"  {label} = {number} = {float(number):.8f} hartree"
          f" = {float(number) * HARTREE_EV:.5f} eV")
print(f"  {mixed} = {full_mixed:.8f} hartree"
      f" = {full_mixed * HARTREE_EV:.5f} eV")
print(f"Cauchy-Schwarz bound on |{mixed}| = {bound:.8f} hartree")
node_radii = [float(9 - s * math.sqrt(27)) / 2 for s in (1, -1)]
for radius in node_radii:
    assert abs(27 - 18 * radius + 2 * radius**2) < 1e-10
print(f"Nodes of the 3s orbital: {node_radii[0]:.4f}, "
      f"{node_radii[1]:.4f} bohr")
print(f"Table for {mixed}: q in 1/bohr, transforms dimensionless,")
print("integrand (with factor 6/pi) in hartree*bohr, running sum in hartree")
print("  q      F_1s2p      F_3s2p      integrand   running sum")
for point in (0.1, 0.25, 0.5, 0.75, 1.0, 1.5, 2.0, 3.0, 5.0):
    running = quad(mixed_integrand, 0, point, epsabs=1e-12)[0]
    print(f"{point:5.2f}  {transform_1s2p(point):10.6f}  "
          f"{transform_3s2p(point):10.6f}  {mixed_integrand(point):10.6f}  "
          f"{running:10.6f}")
print("OK")
```

Printed output:

```
Kernel check, k=1, r1=1 bohr, r2=2 bohr, q up to 2000 1/bohr:
  q quadrature = 0.250000 1/bohr
  r</r>^2      = 0.250000 1/bohr
Largest kernel error, k=0..4, unequal radii: 6.6e-07 1/bohr
Hydrogenic orbitals, Z = 1; integrals in hartree
integral          q formula (q<40)  double r integral
F^0(1s,1s)        0.625000000       0.625000000
G^1(1s,2p)        0.051211706       0.051211706
F^2(2p,2p)        0.087890625       0.087890625
G^1(3s,2p)        0.009422437       0.009422438
R^1(1s3s,2p2p)    -0.013669891       -0.013669891
Exact values (hartree) and conversion (eV):
  F^0(1s,1s) = 5/8 = 0.62500000 hartree = 17.00712 eV
  G^1(1s,2p) = 112/2187 = 0.05121171 hartree = 1.39354 eV
  F^2(2p,2p) = 45/512 = 0.08789062 hartree = 2.39163 eV
  R^1(1s3s,2p2p) = -0.01366989 hartree = -0.37198 eV
Cauchy-Schwarz bound on |R^1(1s3s,2p2p)| = 0.02196677 hartree
Nodes of the 3s orbital: 1.9019, 7.0981 bohr
Table for R^1(1s3s,2p2p): q in 1/bohr, transforms dimensionless,
integrand (with factor 6/pi) in hartree*bohr, running sum in hartree
  q      F_1s2p      F_3s2p      integrand   running sum
 0.10    0.042440    0.022634    0.001835    0.000071
 0.25    0.099038   -0.016828   -0.003183    0.000234
 0.50    0.156767   -0.115961   -0.034719   -0.004902
 0.75    0.165154   -0.069211   -0.021831   -0.012731
 1.00    0.142710   -0.010133   -0.002762   -0.015505
 1.50    0.080642    0.015385    0.002370   -0.014649
 2.00    0.040132    0.009295    0.000712   -0.013929
 3.00    0.010322    0.002319    0.000046   -0.013689
 5.00    0.001211    0.000250    0.000001   -0.013670
OK
```
